# Anomalous scaling of a growing line smoothed by surface diffusion: test program

```python
"""
Result under test: a line h(x,t), flat at t=0, with
    dh/dt = -K d^4h/dx^4 + noise,  <noise noise> = 2 D delta(x) delta(t),
has mean-square slope Gamma(3/4) D xi/(pi K), xi = (2 K t)^(1/4),
so it grows as t^(1/4); height differences are linear in distance l << xi
(local exponent 1), while the saturated width grows as L^(3/2).
Example: h is the position of an atomic step during step-flow growth, with
arrival noise and edge diffusion only. In a train of steps, unequal gaps and
finite slopes can amplify long waves faster than edge diffusion damps them,
so the late-time widths and slopes below hold for the linear equation, not
for a real step train.
Units: nm, s, eV, K. Arrivals of atoms of area A give 2 D = A V.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as charge
from scipy.linalg import toeplitz
from scipy.special import gamma

pi = np.pi

# Rough model inputs for a step on Mo(110)
lattice = 0.315            # cubic lattice parameter, nm
temperature = 900.0        # K
flux = 0.05                # monolayers per second
terrace = 10.0             # terrace width, nm
K = 1.0                    # edge-diffusion smoothing coefficient, nm^4/s
stiffness = 2.0            # step stiffness, eV/nm
attempt = 1.0e13           # attempt frequency, 1/s
times = [225.0, 900.0, 3600.0]
window = 2.0               # observation length, nm
t_end = times[-1]

area = lattice**2 / np.sqrt(2)
spacing = lattice * np.sqrt(3) / 2
speed = flux * terrace
D = area * speed / 2
kT = k_boltzmann * temperature / charge


# Derived formulas
def corr_length(t):
    return (2 * K * t)**0.25


def slope2(t):
    return gamma(0.75) * D * corr_length(t) / (pi * K)


def width2(t):
    return gamma(0.25) * D * corr_length(t)**3 / (3 * pi * K)


def structure_bounds(l, t):
    low = slope2(t) * l**2 - D * l**3 / (6 * K)
    extra = gamma(1.25) * D * l**4 / (12 * pi * K * corr_length(t))
    return low, low + extra


def raw_window(l, t):
    return (slope2(t) * l**2 / 12 - D * l**3 / (120 * K)
            + gamma(1.25) * D * l**4 / (360 * pi * K * corr_length(t)))


def detrended_window(l, t):
    return (D * l**3 / (420 * K)
            - gamma(1.25) * D * l**4 / (720 * pi * K * corr_length(t)))


# Test 1: explicit mode sums on a long ring, fixed wave-number grid
ring = 400.0
modes = 2 * pi * np.arange(1, 200001) / ring


def mode_sums(t):
    spectrum = -D * np.expm1(-2 * K * modes**4 * t) / (K * modes**4)
    w2 = 2 * D * t / ring + 2 * np.sum(spectrum) / ring
    s2 = 2 * np.sum(modes**2 * spectrum) / ring
    s2 += D / (pi * K * modes[-1])      # remaining short-wave tail
    return w2, s2


sums = [mode_sums(t) for t in times]
for t, (w2, s2) in zip(times, sums):
    assert abs(w2 / width2(t) - 1) < 1e-4
    assert abs(s2 / slope2(t) - 1) < 1e-4
slope_exponent = np.log(sums[2][1] / sums[0][1]) / np.log(times[2] / times[0])
width_exponent = np.log(sums[2][0] / sums[0][0]) / np.log(times[2] / times[0])
assert abs(slope_exponent - 0.25) < 1e-3
assert abs(width_exponent - 0.75) < 1e-3

# Test 2: height differences by quadrature of the mode spectrum
edges = np.concatenate([np.linspace(0, 4, 41), np.arange(5, 2001)])
gx, gw = np.polynomial.legendre.leggauss(12)
half = np.diff(edges) / 2
middle = (edges[1:] + edges[:-1]) / 2
u = (middle[:, None] + half[:, None] * gx).ravel()
weights = (half[:, None] * gw).ravel()
kernel = -np.expm1(-u**4) / u**4 * weights


def structure(l, t):
    xi = corr_length(t)
    integral = np.sum(2 * np.sin(u * l / xi / 2)**2 * kernel)
    return 2 * D * xi**3 / (pi * K) * integral


for ratio in (0.2, 0.5, 1.0):
    length = ratio * corr_length(t_end)
    low, high = structure_bounds(length, t_end)
    assert low < structure(length, t_end) < high
far = 12 * corr_length(t_end)
assert abs(structure(far, t_end) / (2 * width2(t_end)) - 1) < 0.01
short = 0.02 * corr_length(t_end)
local_exponent = np.log(structure(2 * short, t_end)
                        / structure(short, t_end)) / (2 * np.log(2))
assert abs(local_exponent - 1) < 0.01


# Test 3: window variance with and without its best straight line
def window_variances(l, t, n=80):
    x = (np.arange(n) + 0.5) * l / n
    g = np.array([structure(i * l / n, t) for i in range(n)])
    covariance = -toeplitz(g) / 2       # valid after removing the mean
    basis, _ = np.linalg.qr(np.column_stack([np.ones(n), x - l / 2]))
    mean_only = basis[:, :1]
    result = []
    for b in (mean_only, basis):
        result.append((np.trace(covariance)
                       - np.trace(b.T @ covariance @ b)) / n)
    return result


windows = [window_variances(window, t) for t in times]
for t, (raw, flat) in zip(times, windows):
    assert abs(raw / raw_window(window, t) - 1) < 0.01
    assert abs(flat / detrended_window(window, t) - 1) < 0.01


# Test 4: stationary covariance by diagonalizing a finite-difference ring
def stationary(n, dx):
    lap = 2 * np.eye(n) - np.roll(np.eye(n), 1, 0) - np.roll(np.eye(n), -1, 0)
    values, vectors = np.linalg.eigh(lap / dx**2)
    values, vectors = values[1:], vectors[:, 1:]
    growth = D / (K * dx) * (vectors / values**2) @ vectors[0]
    thermal = kT / (stiffness * dx) * (vectors / values) @ vectors[0]
    return growth, thermal


step_length = 100.0
dx_ring = 0.5
cov, cov_thermal = stationary(200, dx_ring)
cov_double, _ = stationary(400, dx_ring)
saturated_w2 = D * step_length**3 / (720 * K)
saturated_s2 = D * step_length / (12 * K)
assert abs(cov[0] / saturated_w2 - 1) < 0.01
fd_slope2 = 2 * (cov[0] - cov[1]) / dx_ring**2
assert abs(fd_slope2 / saturated_s2 - 1) < 0.02
for i in (10, 40, 100):
    l = i * dx_ring
    closed = D * l**2 * (step_length - l)**2 / (12 * K * step_length)
    assert abs(2 * (cov[0] - cov[i]) / closed - 1) < 0.01
    closed = kT / stiffness * l * (1 - l / step_length)
    assert abs(2 * (cov_thermal[0] - cov_thermal[i]) / closed - 1) < 0.01
global_exponent = np.log(cov_double[0] / cov[0]) / (2 * np.log(2))
assert abs(global_exponent - 1.5) < 0.01

# Test 5: simulated Poisson arrivals, relaxed according to their age
rng = np.random.default_rng(7)
runs, cells, dx = 600, 256, 0.5
wave = 2 * pi * np.fft.rfftfreq(cells, dx)
ages = np.append(t_end * 0.87**np.arange(131), 0.0)
profile_k = np.zeros((runs, len(wave)), complex)
for older, younger in zip(ages[:-1], ages[1:]):
    expected = speed * dx * (older - younger) / area
    arrivals = rng.poisson(expected, (runs, cells)) - expected
    decay = np.exp(-K * wave**4 * (older + younger) / 2)
    profile_k += np.fft.rfft(arrivals * area / dx, axis=1) * decay
profile = np.fft.irfft(profile_k, cells, axis=1)
gradient = np.fft.irfft(1j * wave * profile_k, cells, axis=1)
shift = int(round(window / dx))
difference = np.roll(profile, -shift, axis=1) - profile
simulated = []
for field, prediction in ((gradient, slope2(t_end)),
                          (profile, width2(t_end)),
                          (difference, structure(window, t_end))):
    per_run = np.mean(field**2, axis=1)
    mean, error = per_run.mean(), per_run.std(ddof=1) / np.sqrt(runs)
    # 3 percent covers the cell size and the finite age intervals
    assert abs(mean - prediction) < 4 * error + 0.03 * prediction
    simulated.append((mean, error))


# Test 6: linear response of terrace diffusion to wavy steps,
# for equal gaps and isotropic adatom diffusion.
# Returned rate is in units of the flux; q = wave number * terrace width.
def terrace_rate(q, phase, one_sided, n=400):
    h = 1.0 / n
    neighbour = np.exp(1j * phase)
    matrix = np.zeros((n + 1, n + 1), complex)
    source = np.zeros(n + 1, complex)
    for i in range(1, n):
        matrix[i, i - 1:i + 2] = [1, -2 - (q * h)**2, 1]
    matrix[0, 0] = 1
    if one_sided:
        source[0] = -1.0
        matrix[n, n - 2:] = np.array([1, -4, 3]) / (2 * h)
        source[n] = neighbour
    else:
        source[0] = -0.5
        matrix[n, n] = 1
        source[n] = 0.5 * neighbour
    f = np.linalg.solve(matrix, source)
    front = -1 + (-3 * f[0] + 4 * f[1] - f[2]) / (2 * h)
    if one_sided:
        return front
    end_slope = (3 * f[n] - 4 * f[n - 1] + f[n - 2]) / (2 * h)
    return front + (neighbour - end_slope) / neighbour


for q, phase in ((0.3, 0.0), (1.0, 0.8), (2.0, 2.5)):
    assert abs(terrace_rate(q, phase, False).real) < 1e-7
assert abs(terrace_rate(0.1, 0.0, True).real / (0.1**2 / 2) - 1) < 0.01

# Sizes of some neglected effects. The amplification of long waves by unequal
# gaps and finite slopes is not small and is not estimated here.
xi_end = corr_length(t_end)
growth_part = structure(window, t_end)
thermal_part = kT * window / stiffness
crossover = kT / (stiffness * slope2(t_end))
folds = flux * t_end * terrace_rate(terrace / xi_end, 0.0, True).real
slow_time = 1 / (2 * K * (2 * pi / step_length)**4)
contact = terrace / np.sqrt(2 * width2(t_end))
# Adatom pair encounters, to order of magnitude, from the mean squared adatom
# density on a symmetric terrace; the limit is set at 0.1 encounters per
# terrace-width square per layer. Step flow needs this limit only if every
# encounter starts a stable island; at 900 K a pair usually separates again
# unless it is strongly bound.
min_diffusivity = flux * terrace**6 / (120 * area**2 * 0.1)
max_barrier = kT * np.log(attempt * spacing**2 / (4 * min_diffusivity))
edge_mobility = K * kT / stiffness
edge_barrier = kT * np.log(attempt * spacing**5 / edge_mobility)

print(f"Mo lattice parameter (rough): {lattice:.3f} nm")
print(f"temperature: {temperature:.0f} K; kT: {kT:.4f} eV")
print(f"flux: {flux:.2f} ML/s; terrace width: {terrace:.0f} nm")
print(f"area per atom A: {area:.4f} nm^2")
print(f"step speed V: {speed:.2f} nm/s")
print(f"noise strength D: {D:.5f} nm^3/s")
print(f"smoothing coefficient K: {K:.1f} nm^4/s")
print(f"D/K: {D/K:.5f} 1/nm")
print(f"stiffness: {stiffness:.1f} eV/nm")
print(f"window length l: {window:.1f} nm")
for t, (raw, flat) in zip(times, windows):
    print(f"time: {t:.0f} s; xi: {corr_length(t):.3f} nm")
    print(f"  mean-square slope: {slope2(t):.5f}")
    print(f"  rms slope: {np.sqrt(slope2(t)):.4f}")
    print(f"  global rms width: {np.sqrt(width2(t)):.4f} nm")
    print(f"  G(l): {structure(window, t):.5f} nm^2")
    print(f"  window variance: {raw:.6f} nm^2")
    print(f"  after line removal: {flat:.7f} nm^2")
print(f"leading detrended variance: {D*window**3/(420*K):.7f} nm^2")
print(f"time exponent of slope squared: {slope_exponent:.4f}")
print(f"time exponent of width squared: {width_exponent:.4f}")
print(f"local exponent at 0.02-0.04 xi: {local_exponent:.4f}")
print(f"global exponent, L=100 and 200 nm: {global_exponent:.4f}")
for name, unit, (mean, error) in zip(
        ("slope squared", "width squared", "G(l)"),
        ("", " nm^2", " nm^2"), simulated):
    print(f"simulated {name}: {mean:.4f} +/- {error:.4f}{unit}")
print(f"saturated rms width, L=100 nm: {np.sqrt(saturated_w2):.3f} nm")
print(f"saturated rms slope, L=100 nm: {np.sqrt(saturated_s2):.3f}")
print(f"slowest variance decay time, L=100 nm: {slow_time:.0f} s")
print(f"thermal G(l), upper size: {thermal_part:.4f} nm^2")
print(f"thermal/growth ratio at l: {thermal_part/growth_part:.3f}")
print(f"thermal crossover length: {crossover:.3f} nm")
print(f"one-sided capture, e-folds at k=1/xi: {folds:.1f}")
print(f"terrace width / rms gap change (linear equation): {contact:.2f}")
print(f"minimum adatom diffusivity if all pairs stick: {min_diffusivity:.2e} nm^2/s")
print(f"maximum adatom barrier if all pairs stick (estimate): {max_barrier:.2f} eV")
print(f"implied edge-emission barrier (estimate): {edge_barrier:.2f} eV")
print("success")
```

It prints:

```
Mo lattice parameter (rough): 0.315 nm
temperature: 900 K; kT: 0.0776 eV
flux: 0.05 ML/s; terrace width: 10 nm
area per atom A: 0.0702 nm^2
step speed V: 0.50 nm/s
noise strength D: 0.01754 nm^3/s
smoothing coefficient K: 1.0 nm^4/s
D/K: 0.01754 1/nm
stiffness: 2.0 eV/nm
window length l: 2.0 nm
time: 225 s; xi: 4.606 nm
  mean-square slope: 0.03151
  rms slope: 0.1775
  global rms width: 0.8120 nm
  G(l): 0.10412 nm^2
  window variance: 0.009382 nm^2
  after line removal: 0.0003096 nm^2
time: 900 s; xi: 6.514 nm
  mean-square slope: 0.04457
  rms slope: 0.2111
  global rms width: 1.3655 nm
  G(l): 0.15591 nm^2
  window variance: 0.013718 nm^2
  after line removal: 0.0003167 nm^2
time: 3600 s; xi: 9.212 nm
  mean-square slope: 0.06303
  rms slope: 0.2510
  global rms width: 2.2966 nm
  G(l): 0.22944 nm^2
  window variance: 0.019860 nm^2
  after line removal: 0.0003217 nm^2
leading detrended variance: 0.0003341 nm^2
time exponent of slope squared: 0.2500
time exponent of width squared: 0.7500
local exponent at 0.02-0.04 xi: 0.9938
global exponent, L=100 and 200 nm: 1.4999
simulated slope squared: 0.0626 +/- 0.0008
simulated width squared: 5.2921 +/- 0.1091 nm^2
simulated G(l): 0.2314 +/- 0.0033 nm^2
saturated rms width, L=100 nm: 4.936 nm
saturated rms slope, L=100 nm: 0.382
slowest variance decay time, L=100 nm: 32081 s
thermal G(l), upper size: 0.0776 nm^2
thermal/growth ratio at l: 0.338
thermal crossover length: 0.615 nm
one-sided capture, e-folds at k=1/xi: 84.5
terrace width / rms gap change (linear equation): 3.08
minimum adatom diffusivity if all pairs stick: 8.46e+05 nm^2/s
maximum adatom barrier if all pairs stick (estimate): 0.95 eV
implied edge-emission barrier (estimate): 2.07 eV
success
```
